# Normal piezoelectric polarisation of biaxially strained (111) zincblende films: a program that tests the result

```python
"""
Result under test: a biaxially strained (111) zincblende film has the normal
polarisation P_n = (2*e14/sqrt(3)) * (strain_normal - strain_inplane).
e14 : piezoelectric coefficient, P_x = e14 * (2*strain_yz) and cyclic, C/m^2
n   : unit vector [111]/sqrt(3), from cation to anion along the bond
C11, C12, C44 : cubic elastic constants; kappa : static permittivity
Material parameters are rough rounded values for dilute InGaAs on GaAs(111).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, least_squares

# ---------------- input parameters (SI unless named otherwise) -------------
e14 = -0.15
C11, C12, C44 = 110e9, 50e9, 55e9
eps_r = 13.0
strain_in = -0.010
L_nm = 10.0
a_nm = 0.57
B114, B124, B156 = -0.4, -4.0, -0.5
gap_eV, offset_eV, mass_ratio = 1.2, 0.10, 0.06
breakdown_MVcm = 0.4
carriers_cm2 = 1e11
delta_alpha, delta_T = 0.2e-6, 500.0
T_use = 300.0
kappa = eps_r * const.epsilon_0
q = const.e
I3 = np.eye(3)
n = np.ones(3) / np.sqrt(3)
nn = np.outer(n, n)

# ---------------- symmetry of the piezoelectric tensor ---------------------
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ I3[list(perm)])
assert len(group) == 24
rng = np.random.default_rng(4)
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(0, 2, 1)
averaged = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, raw)
               for R in group) / len(group)
pattern = np.zeros((3, 3, 3))
for idx in itertools.permutations(range(3)):
    pattern[idx] = 1.0
assert abs(averaged[0, 1, 2]) > 1e-3
assert np.allclose(averaged, averaged[0, 1, 2] * pattern, atol=1e-12)
piezo = e14 * pattern


def polarisation(strain):
    return np.einsum('ijk,jk->i', piezo, strain)


def film_strain(inplane, normal, axis):
    proj = np.outer(axis, axis)
    return inplane * (I3 - proj) + normal * proj


for inplane, normal in rng.normal(size=(5, 2)) * 0.01:
    P_vec = polarisation(film_strain(inplane, normal, n))
    P_law = 2 * e14 / np.sqrt(3) * (normal - inplane)
    assert np.allclose(P_vec, P_law * n, atol=1e-14)
    P_001 = polarisation(film_strain(inplane, normal, I3[2]))
    assert np.allclose(P_001, 0, atol=1e-15)

# ---------------- microscopic lattice test ---------------------------------
# The sublattice shift of a relaxed bond-stretching/bond-bending model is
# proportional to its polarisation for rigid ionic charges.
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bonds = bonds / np.sqrt(3)


def sublattice_shift(strain):
    def residual(u):
        r = bonds @ (I3 + strain).T + u
        stretch = [v @ v - 1 for v in r]
        bend = [0.6 * (r[i] @ r[j] + 1 / 3)
                for i in range(4) for j in range(i)]
        return np.array(stretch + bend)
    return least_squares(residual, np.zeros(3), xtol=1e-14,
                         ftol=1e-15, gtol=1e-15).x


def linear_shift(strain):
    return (sublattice_shift(strain) - sublattice_shift(-strain)) / 2


s = 1e-3
shear_yz = np.zeros((3, 3))
shear_yz[1, 2] = shear_yz[2, 1] = s
model_e14 = linear_shift(shear_yz)[0] / (2 * s)
lattice_P = linear_shift(film_strain(-s, 0.5 * s, n)) @ n
lattice_law = 2 * model_e14 / np.sqrt(3) * 1.5 * s
lattice_ratio = lattice_P / lattice_law
assert abs(model_e14) > 0.01
assert abs(lattice_ratio - 1) < 1e-4  # cubic strain terms remain

# ---------------- elasticity and electromechanical feedback ----------------
C = (C12 * np.einsum('ij,kl->ijkl', I3, I3)
     + C44 * (np.einsum('ik,jl->ijkl', I3, I3)
              + np.einsum('il,jk->ijkl', I3, I3)))
for a in range(3):
    C[a, a, a, a] += C11 - C12 - 2 * C44


def solve_film(inplane, coupled):
    """Free normal traction; if coupled, also zero normal displacement D."""
    field_unit = 1e9

    def equations(x):
        d, E = x[:3], x[3] * field_unit
        strain = inplane_now * (I3 - nn)
        strain = strain + (np.outer(d, n) + np.outer(n, d)) / 2
        stress = np.einsum('ijkl,kl->ij', C, strain)
        if coupled:
            stress = stress - E * np.einsum('kij,k->ij', piezo, n)
            last = kappa * E + polarisation(strain) @ n
        else:
            last = x[3]
        return np.append(stress @ n / 1e11, last)

    inplane_now = 0.0
    matrix = np.array([equations(v) for v in np.eye(4)]).T
    inplane_now = inplane
    x = np.linalg.solve(matrix, -equations(np.zeros(4)))
    return x[:3], x[3] * field_unit


C33 = (C11 + 2 * C12 + 4 * C44) / 3
C13 = (C11 + 2 * C12 - 2 * C44) / 3
strain_n = -2 * C13 / C33 * strain_in
delta = strain_n - strain_in
d_free, _ = solve_film(strain_in, False)
assert np.allclose(d_free, strain_n * n, atol=1e-12)
delta_law = -3 * strain_in * (C11 + 2*C12) / (C11 + 2*C12 + 4*C44)
assert np.isclose(d_free @ n - strain_in, delta_law, rtol=1e-10)

strain = film_strain(strain_in, strain_n, n)
P = polarisation(strain) @ n
field = -P / kappa
tilt = abs(field) * L_nm * 1e-9
e33 = 2 * e14 / np.sqrt(3)
k_feedback = e33**2 / (kappa * C33)
d_coupled, E_coupled = solve_film(strain_in, True)
assert np.isclose(E_coupled, field / (1 + k_feedback), rtol=1e-9)
assert np.isclose(d_coupled @ n - strain_in,
                  delta / (1 + k_feedback), rtol=1e-9)

# ---------------- field from Coulomb's law for two charged sheets ----------
ring_sum = quad(lambda x: x / (1 + x*x)**1.5, 0, np.inf)[0]


def sheet_field(z, sheet_z, density):
    return np.sign(z - sheet_z) * density * ring_sum / (2 * kappa)


inside = sheet_field(0, 0.5, P) + sheet_field(0, -0.5, -P)
outside = sheet_field(2, 0.5, P) + sheet_field(2, -0.5, -P)
assert np.isclose(inside, field, rtol=1e-7)
assert abs(outside) < 1e-7 * abs(field)

# ---------------- quadratic piezoelectricity -------------------------------


def quadratic_P(e):
    out = np.zeros(3)
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        out[i] = (2 * e[j, k] * (B114 * e[i, i]
                                 + B124 * (e[j, j] + e[k, k]))
                  + B156 * 4 * e[i, j] * e[i, k])
    return out


test = rng.normal(size=(3, 3))
test = test + test.T
for R in group:
    assert np.allclose(quadratic_P(R @ test @ R.T), R @ quadratic_P(test))


def strain_character(R):
    return (np.trace(R)**2 + np.trace(R @ R)) / 2


n_quadratic = sum(np.trace(R) * (strain_character(R)**2
                  + strain_character(R @ R)) / 2 for R in group) / 24
assert np.isclose(n_quadratic, 3)
diag_strain = strain_in + delta / 3
gamma = 2 * delta / 3
quad_ratio = ((B114 + 2*B124) * diag_strain + B156 * gamma) / e14
assert np.isclose(quadratic_P(strain) @ n / P, quad_ratio, rtol=1e-10)

# ---------------- coherence: force on a threading dislocation --------------
biaxial = 6 * C44 * (C11 + 2*C12) / (C11 + 2*C12 + 4*C44)
stress = np.einsum('ijkl,kl->ij', C, strain)
assert np.allclose(stress, biaxial * strain_in * (I3 - nn), atol=10.0)
line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.cross(n, line)
burgers = np.array([1, 0, 1]) * a_nm / 2
b = np.linalg.norm(burgers)
b_edge = abs(burgers @ across)
cos2 = (burgers @ line / b)**2
bulk = (C11 + 2 * C12) / 3
G = (C11 - C12 + 3 * C44) / 5
nu = (3 * bulk - 2 * G) / (2 * (3 * bulk + G))


def excess_force(h):
    drive = biaxial * abs(strain_in) * b_edge * h
    factor = cos2 + (1 - cos2) / (1 - nu)
    return drive - G * b*b / (4*np.pi) * factor * (np.log(h/b) + 1)


h_crit = brentq(excess_force, b, 1000)

# ---------------- electron level in the flat and the tilted well -----------
kin = const.hbar**2 / (2 * mass_ratio * const.m_e) / q * 1e18  # eV nm^2


def lowest_level(drop, step):
    side = 100.0
    z = (np.arange(round((2*side + L_nm) / step)) + 0.5) * step - side
    V = np.where(z < 0, 0.0, np.where(z > L_nm, drop,
                 -offset_eV + drop * z / L_nm))
    off = -kin / step**2 * np.ones(len(z) - 1)
    return eigh_tridiagonal(V + 2 * kin / step**2, off, select='i',
                            select_range=(0, 0), eigvals_only=True)[0]


def matching(E):
    k = np.sqrt(E / kin)
    return k * np.tan(k * L_nm / 2) - np.sqrt((offset_eV - E) / kin)


top = min(offset_eV, kin * (np.pi / L_nm)**2) * (1 - 1e-9)
flat_exact = brentq(matching, 1e-9, top) - offset_eV
level_flat = lowest_level(0.0, 0.05)
level_tilt = lowest_level(tilt, 0.05)
assert abs(level_flat - flat_exact) < 5e-4  # finite grid step
assert abs(level_tilt - lowest_level(tilt, 0.1)) < 5e-4

# ---------------- sizes of neglected effects and output --------------------
sheet_cm2 = abs(P) / q * 1e-4
screen_pct = 100 * carriers_cm2 / sheet_cm2
thermal_pct = 100 * delta_alpha * delta_T / abs(strain_in)
field_MVcm = field / 1e8
kT_meV = const.k * T_use / q * 1e3

print("INPUTS (rough rounded values)")
print(f"e14 = {e14:.2f} C/m^2")
print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"relative permittivity = {eps_r:.0f}")
print(f"in-plane strain = {100*strain_in:.2f} %")
print(f"layer thickness = {L_nm:.0f} nm")
print(f"lattice constant = {a_nm:.2f} nm")
print(f"B114, B124, B156 = {B114}, {B124}, {B156} C/m^2")
print(f"gap = {gap_eV:.1f} eV; conduction offset = {offset_eV:.2f} eV")
print(f"electron mass / free mass = {mass_ratio:.2f}")
print("RESULTS")
print(f"lattice-model P / (111) law = {lattice_ratio:.6f}")
print(f"C33', C13' = {C33/1e9:.2f}, {C13/1e9:.2f} GPa")
print(f"normal strain = {100*strain_n:.3f} %")
print(f"normal minus in-plane strain = {100*delta:.3f} %")
print(f"e33' = {e33:.4f} C/m^2")
print(f"P along [111] = {P*100:.4f} uC/cm^2")
print(f"P along [111] = {P:.6f} C/m^2 (conversion)")
print(f"field along [111] = {field_MVcm:.4f} MV/cm")
print(f"band-edge tilt across layer = {tilt:.4f} eV")
print(f"equivalent sheet density = {sheet_cm2:.3e} cm^-2")
print("NEGLECTED EFFECTS AND LIMITS")
print(f"number of quadratic coefficients = {n_quadratic:.0f}")
print(f"quadratic / linear polarisation = {100*quad_ratio:.1f} %")
print(f"field with quadratic term = {field_MVcm*(1+quad_ratio):.4f} MV/cm")
print(f"feedback parameter k = {100*k_feedback:.3f} %")
print(f"assumed free carriers = {carriers_cm2:.1e} cm^-2")
print(f"largest screening by them = {screen_pct:.1f} %")
print(f"expansion mismatch = {delta_alpha:.1e} 1/K")
print(f"cooling interval = {delta_T:.0f} K")
print(f"thermal strain / misfit strain = {thermal_pct:.1f} %")
print(f"rough bulk breakdown field = {breakdown_MVcm:.1f} MV/cm")
print(f"field / breakdown = {abs(field_MVcm)/breakdown_MVcm:.2f}")
print(f"band tilt / gap = {tilt/gap_eV:.2f}")
print(f"biaxial modulus = {biaxial/1e9:.1f} GPa")
print(f"in-plane stress = {biaxial*strain_in/1e9:.3f} GPa")
print(f"Burgers length, edge part = {b:.3f}, {b_edge:.3f} nm")
print(f"average shear modulus = {G/1e9:.1f} GPa; Poisson = {nu:.3f}")
print(f"critical thickness estimate = {h_crit:.1f} nm")
print("electron levels from the lower barrier edge:")
print(f"  untilted well = {1e3*level_flat:.1f} meV")
print(f"  tilted well = {1e3*level_tilt:.1f} meV")
print(f"thermal energy at {T_use:.0f} K = {kT_meV:.1f} meV")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough rounded values)
e14 = -0.15 C/m^2
C11, C12, C44 = 110, 50, 55 GPa
relative permittivity = 13
in-plane strain = -1.00 %
layer thickness = 10 nm
lattice constant = 0.57 nm
B114, B124, B156 = -0.4, -4.0, -0.5 C/m^2
gap = 1.2 eV; conduction offset = 0.10 eV
electron mass / free mass = 0.06
RESULTS
lattice-model P / (111) law = 1.000000
C33', C13' = 143.33, 33.33 GPa
normal strain = 0.465 %
normal minus in-plane strain = 1.465 %
e33' = -0.1732 C/m^2
P along [111] = -0.2538 uC/cm^2
P along [111] = -0.002538 C/m^2 (conversion)
field along [111] = 0.2205 MV/cm
band-edge tilt across layer = 0.2205 eV
equivalent sheet density = 1.584e+12 cm^-2
NEGLECTED EFFECTS AND LIMITS
number of quadratic coefficients = 3
quadratic / linear polarisation = -25.4 %
field with quadratic term = 0.1645 MV/cm
feedback parameter k = 0.182 %
assumed free carriers = 1.0e+11 cm^-2
largest screening by them = 6.3 %
expansion mismatch = 2.0e-07 1/K
cooling interval = 500 K
thermal strain / misfit strain = 1.0 %
rough bulk breakdown field = 0.4 MV/cm
field / breakdown = 0.55
band tilt / gap = 0.18
biaxial modulus = 161.2 GPa
in-plane stress = -1.612 GPa
Burgers length, edge part = 0.403, 0.116 nm
average shear modulus = 45.0 GPa; Poisson = 0.235
critical thickness estimate = 18.4 nm
electron levels from the lower barrier edge:
  untilted well = -73.2 meV
  tilted well = -9.9 meV
thermal energy at 300 K = 25.9 meV
done: every assertion held
```
